# Electron Counting and Band Filling on Si(111) 7×7: a program that tests the result

```python
"""
Result under test: a neutral Si(111) 7x7 cell has 19 dangling-bond electrons.
Filling 6 rest-atom and 1 corner-hole orbitals leaves 5 electrons for 12
adatom orbitals. Their odd number forces a partly filled band if electrons are
independent, bands are spin degenerate and the 7x7 period is unbroken.

Symbols: n labels the (2n+1)x(2n+1) dimer-adatom-stacking-fault cell;
a is the 1x1 surface lattice constant; U is on-site repulsion;
A and B are the adatom and lower-orbital blocks of the Hamiltonian H(k).
Energies are in eV, lengths in nm; the adatom level is zero.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

SHIFTS = np.array([(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)])


def squared_distances(first, second, size):
    """Squared in-plane distances in units of a^2, for all nearby images."""
    p, q = np.array(first, float), np.array(second, float)
    d = q[None, :, None, :] + size * SHIFTS[None, None] - p[:, None, None, :]
    return d[..., 0]**2 + d[..., 0] * d[..., 1] + d[..., 1]**2


def bond_counts(first, second, size):
    """Count the interlayer bonds whose in-plane length is a/sqrt(3)."""
    d2 = squared_distances(first, second, size)
    return (np.abs(d2 - 1 / 3) < 1e-7).sum(axis=(1, 2))


def das_cell(n):
    """Build the layers and find unsatisfied valences from explicit bonds."""
    size = 2 * n + 1
    base = [(i, j) for i in range(size) for j in range(size)]
    dimer_layer = [p for p in base if p != (0, 0)]
    upper = [(i + 2/3, j + 2/3) for i, j in base if i + j <= size - 2]
    upper += [(i + 1/3, j + 1/3) for i, j in base if i + j >= size]
    half = [(i, j) for i in range(1, size, 2)
            for j in range(1, size, 2) if i + j <= size - 1]
    adatoms = half + [(size - i, size - j) for i, j in half]
    pairs = []
    for m in range(1, size - 1, 2):
        pairs += [((m, 0), (m + 1, 0)), ((0, m), (0, m + 1)),
                  ((size - m, m), (size - m - 1, m + 1))]
    partners = np.array([sum(p in pair for pair in pairs)
                         for p in dimer_layer])
    free_ad = 4 - bond_counts(adatoms, upper, size)
    free_upper = (4 - bond_counts(upper, dimer_layer, size)
                  - bond_counts(upper, adatoms, size))
    free_dimer = 4 - 1 - bond_counts(dimer_layer, upper, size) - partners
    occupied_above = set(dimer_layer)
    free_base = np.array([4 - 3 - int(p in occupied_above) for p in base])
    assert np.all(free_ad == 1)
    assert np.all((free_upper == 0) | (free_upper == 1))
    assert np.all(free_dimer == 0)
    rest = [p for p, free in zip(upper, free_upper) if free]
    holes = [p for p, free in zip(base, free_base) if free]
    return dict(size=size, adatoms=adatoms, rest=rest, holes=holes,
                upper=len(upper), dimers=len(pairs), base=len(base))


cells = {n: das_cell(n) for n in range(1, 5)}
for n, c in cells.items():
    total = len(c['adatoms']) + len(c['rest']) + len(c['holes'])
    left = total - 2 * (len(c['rest']) + len(c['holes']))
    assert len(c['adatoms']) == n * (n + 1)
    assert len(c['rest']) == n * (n - 1)
    assert total == 2 * n * n + 1 and left == 2 * n - 1

cell = cells[3]
n_ad, n_rest, n_hole = [len(cell[x]) for x in ('adatoms', 'rest', 'holes')]
n_low = n_rest + n_hole
electrons = n_ad + n_low
remaining = electrons - 2 * n_low
assert (n_ad, n_rest, n_hole, electrons, remaining) == (12, 6, 1, 19, 5)

# Chosen model parameters, in the rough regime of this surface.
rest_level, hole_level = -0.8, -1.0
hop0, decay, temperature = 0.10, 0.30, 300.0
a = const.physical_constants['lattice parameter of silicon'][0]
a *= 1e9 / np.sqrt(2)
nearest = 2 * a / np.sqrt(3)
cutoff = 2.05 * a
sites = cell['adatoms'] + cell['rest'] + cell['holes']
distance = a * np.sqrt(squared_distances(sites, sites, cell['size']))
hopping = np.where((distance > 1e-8) & (distance < cutoff),
                   -hop0 * np.exp(-(distance - nearest) / decay), 0.0)
hopping = hopping.transpose(2, 0, 1)
levels = np.array([0.0]*n_ad + [rest_level]*n_rest + [hole_level]*n_hole)
mesh = 24
kpoints = np.array([(i / mesh, j / mesh)
                    for i in range(mesh) for j in range(mesh)])


def hamiltonian(onsite, k=kpoints):
    phase = np.exp(2j * np.pi * k @ SHIFTS.T)
    return np.einsum('kr,rij->kij', phase, hopping) + np.diag(onsite)


def fermi_crossings(energies, count, capacity=2):
    """Fill the lowest states and find bands on both sides of the Fermi level."""
    filled = energies.shape[0] * count // capacity
    assert filled * capacity == energies.shape[0] * count
    ordered = np.sort(energies.ravel())
    fermi = (ordered[filled - 1] + ordered[filled]) / 2
    crossed = np.where((energies.min(axis=0) < fermi)
                       & (energies.max(axis=0) > fermi))[0]
    return fermi, crossed, ordered[filled] - ordered[filled - 1]


H = hamiltonian(levels)
assert np.allclose(H, H.conj().transpose(0, 2, 1))
bands, states = np.linalg.eigh(H)
bottom_A = np.linalg.eigvalsh(H[:, :n_ad, :n_ad]).min()
top_B = np.linalg.eigvalsh(H[:, n_ad:, n_ad:]).max()
assert top_B < bottom_A
# Strengthening only the coupling between blocks must not close their gap.
for factor in (0.0, 1.0, 5.0, 20.0):
    trial = H.copy()
    trial[:, :n_ad, n_ad:] *= factor
    trial[:, n_ad:, :n_ad] *= factor
    e = np.linalg.eigvalsh(trial)
    assert e[:, n_low - 1].max() <= top_B + 1e-10
    assert e[:, n_low].min() >= bottom_A - 1e-10
fermi, crossed, _ = fermi_crossings(bands, electrons)
assert len(crossed) > 0 and crossed.min() >= n_low

# Arbitrary adatom level shifts keep the odd-electron cell metallic.
rng = np.random.default_rng(7)
trials = 20
metallic_trials = 0
for _ in range(trials):
    shifted = levels.copy()
    shifted[:n_ad] += rng.uniform(-0.2, 0.2, n_ad)
    e = np.linalg.eigvalsh(hamiltonian(shifted))
    metallic_trials += len(fermi_crossings(e, electrons)[1]) > 0
assert metallic_trials == trials

# Split levels show why partial filling of twelve orbitals is not enough.
split = levels.copy()
split[2] = 1.0
split[3:n_ad] = 2.0
H_split = hamiltonian(split)
E_split = np.linalg.eigvalsh(H_split)
_, cross4, gap4 = fermi_crossings(E_split, electrons - 1)
_, cross5, _ = fermi_crossings(E_split, electrons)
_, cross6, gap6 = fermi_crossings(E_split, electrons + 1)
assert len(cross4) == 0 and len(cross6) == 0 and len(cross5) > 0
assert min(gap4, gap6) > 0.1

# Magnetism and period doubling are allowed to open a gap.
perturb = np.zeros(electrons)
perturb[2] = 0.3
spin_bands = np.concatenate([
    np.linalg.eigvalsh(hamiltonian(split - perturb)),
    np.linalg.eigvalsh(hamiltonian(split + perturb))], axis=1)
_, spin_cross, spin_gap = fermi_crossings(spin_bands, electrons, 1)
assert len(spin_cross) == 0 and spin_gap > 0.1
H_shift = hamiltonian(split, kpoints + np.array([0.5, 0.0]))
coupling = np.broadcast_to(np.diag(perturb), H_split.shape)
doubled = np.block([[H_split, coupling], [coupling, H_shift]])
E_double = np.linalg.eigvalsh(doubled)
_, double_cross, double_gap = fermi_crossings(E_double, 2 * electrons)
assert len(double_cross) == 0 and double_gap > 0.1

# Thermal occupations give band fillings and atom-projected charges.
kT = const.k * temperature / const.e


def occupations(mu):
    return 2 * expit((mu - bands) / kT)


mu = brentq(lambda x: occupations(x).sum() / len(kpoints) - electrons, -3, 3)
occupation = occupations(mu)
band_electrons = occupation.mean(axis=0)
site_electrons = np.einsum('kib,kb->i', np.abs(states)**2,
                           occupation) / len(kpoints)
assert abs(site_electrons.sum() - electrons) < 1e-8

# Rough screened point-charge estimates of the neglected repulsion.
epsilon_si, orbital_radius = 11.7, 0.20
epsilon_surface = (epsilon_si + 1) / 2
coulomb_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
U = coulomb_nm / (epsilon_surface * orbital_radius)
adatom_distances = distance[:n_ad, :n_ad]
adatom_spacing = adatom_distances[adatom_distances > 1e-8].min()
V_pair = coulomb_nm / (epsilon_surface * adatom_spacing)
width = bands[:, n_low:].max() - bands[:, n_low:].min()


def lower_electrons(depth, repulsion):
    """Minimize the atomic-limit energy over all singly/doubly filled sites."""
    choices = []
    for d in range(n_low + 1):
        for s in range(n_low - d + 1):
            for d_ad in range(n_ad + 1):
                s_ad = electrons - 2*d - s - 2*d_ad
                if 0 <= s_ad <= n_ad - d_ad:
                    energy = -depth*(2*d + s) + repulsion*(d + d_ad)
                    choices.append((energy, 2*d + s))
    return min(choices)[1]


deep = lower_electrons(U + 0.1, U)
shallow = lower_electrons(U - 0.1, U)
assert deep == 2 * n_low and shallow == n_low

doping_cm3, bending = 1e16, 0.5
area_nm2 = cell['size']**2 * np.sqrt(3) / 2 * a**2
sheet_m2 = np.sqrt(2 * epsilon_si * const.epsilon_0 * doping_cm3 * 1e6
                   * bending / const.e)
transfer = sheet_m2 * area_nm2 * 1e-18

print('Base atoms / unreconstructed dangling bonds per cell:', cell['base'])
print('Atoms in layer below adatoms per cell:', cell['upper'])
print('Dimers per cell:', cell['dimers'])
print('Adatom, rest-atom, corner-hole orbitals:', n_ad, n_rest, n_hole)
print('Dangling-bond electrons per cell:', electrons)
print('Electrons in filled lower orbitals:', 2 * n_low)
print('Electrons left for adatom orbitals:', remaining)
print(f'Electrons per adatom orbital: {remaining / n_ad:.4f}')
for n, c in cells.items():
    low = len(c['rest']) + len(c['holes'])
    total = len(c['adatoms']) + low
    print(f"{c['size']}x{c['size']} cell: total electrons {total}, "
          f"adatom electrons {total - 2*low}")
print(f'Surface lattice constant: {a:.4f} nm')
print(f'7x7 cell area: {area_nm2:.3f} nm^2')
print(f'Input rest-atom level: {rest_level:.2f} eV')
print(f'Input corner-hole level: {hole_level:.2f} eV')
print(f'Input nearest adatom-rest hopping magnitude: {hop0:.2f} eV')
print(f'Input hopping decay length: {decay:.2f} nm')
print(f'Nearest adatom-rest in-plane distance: {nearest:.4f} nm')
print(f'Hopping cutoff: {cutoff:.4f} nm')
print(f'k-point mesh: {mesh} x {mesh}')
print(f'Top of uncoupled lower block B: {top_B:.4f} eV')
print(f'Bottom of uncoupled adatom block A: {bottom_A:.4f} eV')
print(f'Top of seventh band: {bands[:, n_low-1].max():.4f} eV')
print(f'Bottom of eighth band: {bands[:, n_low].min():.4f} eV')
separation = bands[:, n_low].min() - bands[:, n_low-1].max()
print(f'Gap between band groups: {separation:.4f} eV')
print(f'Total width of twelve upper bands: {width:.4f} eV')
print(f'Zero-temperature Fermi level: {fermi:.4f} eV')
print('Bands crossing Fermi level (counted from 1):', (crossed + 1).tolist())
print(f'Temperature: {temperature:.0f} K; thermal energy: {kT:.4f} eV')
print('Electrons in bands 8 to 13 at this temperature:',
      np.round(band_electrons[7:13], 2).tolist())
print(f'Electrons in all twelve upper bands: {band_electrons[7:].sum():.4f}')
print(f'Electrons projected on adatoms: {site_electrons[:n_ad].sum():.3f}')
print(f'Metallic random-level trials: {metallic_trials} of {trials}')
print(f'Split-level gap, 4 adatom electrons: {gap4:.3f} eV')
print('Split-level bands crossed, 5 adatom electrons:', (cross5+1).tolist())
print(f'Split-level gap, 6 adatom electrons: {gap6:.3f} eV')
print(f'Gap with exchange splitting, 5 electrons: {spin_gap:.3f} eV')
print(f'Gap with doubled period, 10 electrons: {double_gap:.3f} eV')
print(f'Rough inputs: Si permittivity {epsilon_si:.1f}, '
      f'orbital radius {orbital_radius:.2f} nm')
print(f'Estimated on-site repulsion U: {U:.3f} eV; U/width: {U/width:.2f}')
print(f'Nearest adatom spacing: {adatom_spacing:.4f} nm')
print(f'Estimated adatom-pair repulsion: {V_pair:.3f} eV')
print('Lower-orbital electrons for depth U+0.1 eV:', deep)
print('Lower-orbital electrons for depth U-0.1 eV:', shallow)
print(f'Doping: {doping_cm3:.1e} cm^-3; band bending: {bending:.1f} V')
print(f'Substrate charge exchanged per cell: {transfer:.4f} electrons')
print('PASS')
```

It prints:

```
Base atoms / unreconstructed dangling bonds per cell: 49
Atoms in layer below adatoms per cell: 42
Dimers per cell: 9
Adatom, rest-atom, corner-hole orbitals: 12 6 1
Dangling-bond electrons per cell: 19
Electrons in filled lower orbitals: 14
Electrons left for adatom orbitals: 5
Electrons per adatom orbital: 0.4167
3x3 cell: total electrons 3, adatom electrons 1
5x5 cell: total electrons 9, adatom electrons 3
7x7 cell: total electrons 19, adatom electrons 5
9x9 cell: total electrons 33, adatom electrons 7
Surface lattice constant: 0.3840 nm
7x7 cell area: 6.258 nm^2
Input rest-atom level: -0.80 eV
Input corner-hole level: -1.00 eV
Input nearest adatom-rest hopping magnitude: 0.10 eV
Input hopping decay length: 0.30 nm
Nearest adatom-rest in-plane distance: 0.4434 nm
Hopping cutoff: 0.7873 nm
k-point mesh: 24 x 24
Top of uncoupled lower block B: -0.7661 eV
Bottom of uncoupled adatom block A: -0.1740 eV
Top of seventh band: -0.7898 eV
Bottom of eighth band: -0.1066 eV
Gap between band groups: 0.6832 eV
Total width of twelve upper bands: 0.2334 eV
Zero-temperature Fermi level: -0.0449 eV
Bands crossing Fermi level (counted from 1): [9, 10]
Temperature: 300 K; thermal energy: 0.0259 eV
Electrons in bands 8 to 13 at this temperature: [1.65, 1.21, 0.96, 0.49, 0.33, 0.21]
Electrons in all twelve upper bands: 5.0000
Electrons projected on adatoms: 5.332
Metallic random-level trials: 20 of 20
Split-level gap, 4 adatom electrons: 0.963 eV
Split-level bands crossed, 5 adatom electrons: [10]
Split-level gap, 6 adatom electrons: 0.875 eV
Gap with exchange splitting, 5 electrons: 0.594 eV
Gap with doubled period, 10 electrons: 0.594 eV
Rough inputs: Si permittivity 11.7, orbital radius 0.20 nm
Estimated on-site repulsion U: 1.134 eV; U/width: 4.86
Nearest adatom spacing: 0.6652 nm
Estimated adatom-pair repulsion: 0.341 eV
Lower-orbital electrons for depth U+0.1 eV: 14
Lower-orbital electrons for depth U-0.1 eV: 7
Doping: 1.0e+16 cm^-3; band bending: 0.5 V
Substrate charge exchanged per cell: 0.0159 electrons
PASS
```
